# Photofragment anisotropy: axial recoil and loss by rotation of the parent

## The decision that hangs on the result

A calculation of a photofragment angular distribution can often stop at the transition dipole: its angle to the breaking bond gives the anisotropy. If the excited molecule lives long enough to turn, the rotation must be included too. The choice also affects how a value is read. An anisotropy of $1/2$ fits a prompt dissociation with the dipole at $45^\circ$ to the bond, and equally a long-lived diatomic with the dipole along the bond.

Let $\mathbf e$ be the unit polarization vector of linearly polarized light, $\mathbf k$ the unit recoil vector and $\theta$ the angle between them. One weak-field electric-dipole absorption by isotropically oriented molecules gives

$$I(\theta)=\frac{1}{4\pi}\left[1+\beta P_2(\cos\theta)\right],\qquad P_2(c)=\frac{3c^2-1}{2}.$$

With $\chi$ the angle between dipole and bond, the results are

$$\beta_{\rm prompt}=2P_2(\cos\chi),\qquad \beta_{\rm long}=\tfrac14\,\beta_{\rm prompt}.$$

The second holds for a diatomic with large angular momentum, a lifetime long compared with the rotation period, and a sum over all rotational branches. Two derivations follow, one with classical rotation and one with rotational quantum states. Hartree atomic units are used, so $\hbar=1$.

## First derivation: classical orientations

**Prompt recoil.** Axial recoil means that the fragments separate along the bond as it points at the instant of dissociation. If this is also the instant of absorption, $\mathbf k$ and the unit dipole $\boldsymbol\mu$ belong to one rigid figure. The absorption probability is proportional to $(\mathbf e\cdot\boldsymbol\mu)^2$.

Molecules recoiling at a given $\theta$ still differ by a rotation about $\mathbf k$, and isotropy makes its angle $\phi$ uniform. Resolving both vectors along and across $\mathbf k$,

$$\mathbf e\cdot\boldsymbol\mu=\cos\theta\cos\chi+\sin\theta\sin\chi\cos\phi.$$

On squaring and averaging, the cross term vanishes and $\cos^2\phi$ becomes $1/2$:

$$\langle(\mathbf e\cdot\boldsymbol\mu)^2\rangle_\phi=\cos^2\theta\cos^2\chi+\tfrac12\sin^2\theta\sin^2\chi.$$

Write $a=P_2(\cos\chi)$ and $b=P_2(\cos\theta)$. Then $\cos^2\chi=(1+2a)/3$ and $\sin^2\chi=2(1-a)/3$, and likewise for $\theta$ with $b$. Hence

$$\langle(\mathbf e\cdot\boldsymbol\mu)^2\rangle_\phi=\frac{(1+2a)(1+2b)+2(1-a)(1-b)}{9}=\frac{3+6ab}{9}=\frac{1+2ab}{3}.\tag{1}$$

The average of $b$ over the sphere is zero, so normalization replaces $1/3$ by $1/(4\pi)$. The coefficient of $P_2(\cos\theta)$ is

$$\beta=2P_2(\cos\chi)=3\cos^2\chi-1.$$

A parallel dipole gives $\beta=2$, a $\cos^2\theta$ distribution. A perpendicular one gives $\beta=-1$, a $\sin^2\theta$ distribution. At $\cos^2\chi=1/3$, or $54.74^\circ$, the fragments are isotropic although absorption was selective.

**Delayed recoil.** Absorption tests the dipole at time zero, $\boldsymbol\mu_0$, while recoil follows the bond at time $t$, $\mathbf k_t$. For one given internal motion these vectors again form a rigid figure with isotropic orientation, so the argument above applies with the angle between them:

$$\beta(t)=2P_2(\boldsymbol\mu_0\cdot\mathbf k_t).$$

In a classical diatomic the angular momentum $\mathbf J$ is perpendicular to the bond. The bond therefore turns in a plane, with angular speed $\omega$, through the angle $\omega t$. Suppose that the azimuth $\phi$ of the dipole about the initial bond is uniform and unrelated to $\mathbf J$. Measured from the rotation direction,

$$\boldsymbol\mu_0\cdot\mathbf k_t=\cos\chi\cos\omega t+\sin\chi\sin\omega t\cos\phi.$$

This is the earlier expression with $\theta$ replaced by $\omega t$. Equation (1) gives its mean square, and then

$$\langle P_2(\boldsymbol\mu_0\cdot\mathbf k_t)\rangle_\phi=\frac12\left[3\cdot\frac{1+2P_2(\cos\chi)P_2(\cos\omega t)}{3}-1\right]=P_2(\cos\chi)P_2(\cos\omega t).$$

Each $\phi$ has the same total absorption after averaging over orientations, so the values of $\beta$ may be averaged with equal weights:

$$\beta(t)=2P_2(\cos\chi)P_2(\cos\omega t).$$

**Average over the lifetime.** Let a short pulse start the motion and let the decay probability be $e^{-t/\tau}dt/\tau$. From $\cos^2\omega t=(1+\cos2\omega t)/2$,

$$P_2(\cos\omega t)=\tfrac14+\tfrac34\cos2\omega t.$$

With $s=t/\tau$ and $x=\omega\tau$,

$$\int_0^\infty e^{-s}\cos(2xs)\,ds={\rm Re}\,\frac{1}{1-2ix}=\frac{1}{1+4x^2}.$$

Therefore

$$\beta(\tau)=2P_2(\cos\chi)\left[\frac14+\frac{3}{4(1+4x^2)}\right]=2P_2(\cos\chi)\,\frac{1+x^2}{1+4x^2}.\tag{2}$$

For small $x$ the last factor is $1-3x^2$ to leading order. For large $x$ it tends to $1/4$. Anisotropy survives because the bond samples a circle, on which the mean of $\cos^2$ is $1/2$ and that of $P_2$ is $1/4$. Over a sphere the mean of $P_2$ would be zero.

**When the dipole is tied to $\mathbf J$.** The uniform azimuth matters for $\chi=90^\circ$. If the dipole lies along $\mathbf J$, the bond stays perpendicular to it, and $\beta=-1$ at every lifetime. If it lies in the rotation plane, $\boldsymbol\mu_0\cdot\mathbf k_t=\pm\sin\omega t$, and

$$\beta(\tau)=2\left\langle\tfrac14-\tfrac34\cos2\omega t\right\rangle=\frac12-\frac{3}{2(1+4x^2)}.$$

This rises from $-1$ to $+1/2$. The long-lifetime value $-1/4$ is the equal-weight mean of $-1$ and $+1/2$; neither group separately shows a reduction by four.

## Second derivation: rotational quantum states

**Prompt limit.** Take a rigid rotor in level $J$, with all $M$ equally populated and no electronic angular momentum along the bond (a $\Sigma$ state). Here $\theta$ is the angle between bond and polarization. A short pulse multiplies the rotational function by the dipole component along $\mathbf e$. For a parallel $\Sigma$–$\Sigma$ transition this component is proportional to $\cos\theta$, and

$$\sum_M|\cos\theta\,Y_{JM}|^2=\frac{2J+1}{4\pi}\cos^2\theta .$$

Thus $\beta=2$ for every $J$. For a perpendicular transition to a $\Pi$ state, the two body-fixed components each contribute a factor proportional to $\sin^2\theta$, so $\beta=-1$. An incoherent mixture with weights $\cos^2\chi$ and $\sin^2\chi$ gives $2\cos^2\chi-\sin^2\chi=2P_2(\cos\chi)$, as before.

The distribution keeps the form $1+\beta P_2$ later. The initial ensemble is isotropic and the vector $\mathbf e$ enters twice, so tensor ranks up to two can appear; rank one would have to be built from $\mathbf e\times\mathbf e$, which is zero. Since the sphere average of $P_2^2$ is $1/5$, $\beta=5\langle P_2\rangle$.

**Branches of the parallel transition.** The recurrence for spherical harmonics is

$$\cos\theta\,Y_{JM}=A_{J+1}Y_{J+1,M}+A_JY_{J-1,M},\qquad A_l^2=\frac{l^2-M^2}{4l^2-1}.$$

The two terms are the R branch, $J'=J+1$, and the P branch, $J'=J-1$. With $\sum_MM^2=J(J+1)(2J+1)/3$,

$$\sum_MA_{J+1}^2=\frac{(J+1)^2-J(J+1)/3}{2J+3}=\frac{J+1}{3},$$

$$\sum_MA_J^2=\frac{J^2-J(J+1)/3}{2J-1}=\frac J3 .$$

The relative strengths are thus $S_R=(J+1)/(2J+1)$ and $S_P=J/(2J+1)$.

Applying the recurrence twice in a state $Y_{lM}$ gives

$$\langle\cos^2\theta\rangle=A_{l+1}^2+A_l^2=\frac{2l(l+1)-1-2M^2}{(2l-1)(2l+3)},$$

$$\langle P_2\rangle=\frac{l(l+1)-3M^2}{(2l-1)(2l+3)}.\tag{3}$$

The excited $M$ levels have weights proportional to $n^2-M^2$, with $n=J+1$ for R and $n=J$ for P. The weight vanishes at $|M|=n$, so sums may run from $-n$ to $n$. Using $\sum M^4=\frac{3n^2+3n-1}{5}\sum M^2$,

$$\langle M^2\rangle=\frac{\frac{n(n+1)(2n+1)}{3}\cdot\frac{(2n-1)(n-1)}{5}}{\frac{n(2n+1)(2n-1)}{3}}=\frac{n^2-1}{5}.$$

For R, put $l=n=J+1$ in (3). Its numerator is $(l+1)(2l+3)/5$, so $\beta_R=(l+1)/(2l-1)$. For P, put $l=J-1$ and $n=J$. The numerator is $(J-1)(2J-3)/5$ and the denominator $(2J-3)(2J+1)$. Hence

$$\beta_R=\frac{J+2}{2J+1},\qquad \beta_P=\frac{J-1}{2J+1}.$$

**Time dependence.** With the upper-state rotational constant $B$, the branches differ in energy by

$$B[(J+1)(J+2)-(J-1)J]=(4J+2)B=2\omega,\qquad \omega=2B(J+\tfrac12).$$

Their interference oscillates as $\cos2\omega t$, because the amplitudes are real at time zero. The constant part is the strength-weighted sum

$$\beta_\infty=\frac{(J+1)(J+2)+J(J-1)}{(2J+1)^2}=\frac{2J^2+2J+2}{(2J+1)^2}=\frac12\left[1+\frac{3}{(2J+1)^2}\right].$$

Since $\beta(0)=2$, the coefficient of the oscillation needs no separate integral:

$$\beta(t)=\beta_\infty+(2-\beta_\infty)\cos2\omega t,\qquad \beta(\tau)=\beta_\infty+\frac{2-\beta_\infty}{1+4\omega^2\tau^2}.$$

For large $J$, $\beta_\infty\to1/2$ and (2) is recovered. For $J=0$ there is one excited level, $J'=1$, hence no interference, and $\beta$ stays at 2 however long the molecule lives. For $J=1$ the long-lifetime value is $0.667$, a reduction by three.

**Branches of the perpendicular transition.** The upper state has projection $\Omega=\pm1$ on the bond, and a Q branch, $J'=J$, appears. The strengths follow from coupling a body-frame state $|J,0\rangle$ to a unit angular momentum $\mathbf L$ in state $|1,1\rangle$. Let $X=\mathbf J\cdot\mathbf L$. Its eigenvalues are $J$, $-1$ and $-(J+1)$ for R, Q and P. In the product state $\langle X\rangle=0$, because $J_z$ gives zero. The remaining term is $\frac12J_+L_-$, so

$$\langle X^2\rangle=\tfrac14\,J(J+1)\cdot2=\tfrac12J(J+1).$$

To isolate a branch for $J\ge1$ (from $J=0$ only the R line exists), use a polynomial that vanishes at the other two eigenvalues:

$$S_Q=\frac{\langle(X-J)(X+J+1)\rangle}{-J(J+1)}=\frac12,$$

$$S_R=\frac{\langle(X+1)(X+J+1)\rangle}{(J+1)(2J+1)}=\frac{J+2}{2(2J+1)},$$

$$S_P=\frac{\langle(X+1)(X-J)\rangle}{J(2J+1)}=\frac{J-1}{2(2J+1)}.$$

The diagonal element of $P_2$ is a product of a laboratory factor and a body factor. By the Wigner–Eckart theorem each is proportional to $3m^2-J'(J'+1)$, with $m=M$ or $m=\Omega$. Relative to $\Omega=0$, the body factor multiplies $\langle P_2\rangle$ by $1-3/[J'(J'+1)]$. The $M$ weights of R and P are unchanged. For Q the dipole acts within one $J$, where it is proportional to $J_z$, so the weight is $M^2$ and $\langle M^2\rangle=(3J^2+3J-1)/5$. Equation (3) then gives

$$5\,\frac{J(J+1)-3\langle M^2\rangle}{(2J-1)(2J+3)}=-1 .$$

A $\Pi$ state has no level with $J'=0$, so there is no P line from $J=1$, in agreement with $S_P=0$. For the lines that exist, the values are

$$\beta_{R,Q,P}=\left\{\frac{J+2}{2J+1},\,-1,\,\frac{J-1}{2J+1}\right\}\left[1-\frac{3}{J'(J'+1)}\right].$$

At large $J$ the strengths are $\frac14,\frac12,\frac14$ and the values $\frac12,-1,\frac12$. A long lifetime removes the interference between branches, leaving $\frac18-\frac12+\frac18=-\frac14$. The Q line is the classical dipole along $\mathbf J$; R and P are the dipole in the rotation plane.

## A model diatomic

Take a reduced mass of 15000 electron masses, a bond length of 3 bohr and $J=20$. Then

$$B=\frac{1}{2(15000)(3)^2}=3.704\times10^{-6}\ \text{hartree},$$

$$\omega=2B(20.5)=1.519\times10^{-4}\ \text{a.u.}$$

The period $2\pi/\omega$ is 41377 a.u., or 1.001 ps. For a parallel transition:

| $\tau$ (a.u.) | $\omega\tau$ | $\beta$, quantum | $\beta$, classical |
|---:|---:|---:|---:|
| 1000 | 0.152 | 1.8734 | 1.8733 |
| 3000 | 0.456 | 1.3200 | 1.3196 |
| 10000 | 1.519 | 0.6475 | 0.6467 |
| 30000 | 4.556 | 0.5187 | 0.5179 |
| 100000 | 15.185 | 0.5025 | 0.5016 |

In the third row, (2) reads $2(1+2.306)/(1+9.224)=0.647$. Setting the factor in (2) to $1/2$ gives $2+2x^2=1+4x^2$, so $x=1/\sqrt2$. Half the anisotropy is lost at $\tau=4657$ a.u., or 0.113 ps, about one ninth of a period. A lifetime well below the period is therefore not enough to justify the prompt formula. In the first row, where $\tau$ is about one fortieth of a period, the loss is already 6% of the prompt value.

The quantum values lie slightly higher because $\beta_\infty=0.5009$ instead of $0.5$. At a fixed delay of a quarter period the bond has turned by $90^\circ$ and $\beta=-0.998$: a parallel transition then looks perpendicular. After half a period $\beta=2$ again, since $P_2$ does not distinguish the two ends of the bond.

For the perpendicular transition from the same level, the resolved P, Q and R lines have $\beta=0.460$, $-0.993$ and $0.533$. Their weighted sum is

$$0.2317(0.4598)+0.5000(-0.9929)+0.2683(0.5331)=-0.247,$$

close to $-1/4$. Selecting one line would change the result in size and, for P and R, in sign. The numerical output lists these values and the prompt and long-lived values for several $\chi$.

## What each derivation assumes

Both derivations assume weak linearly polarized light, an isotropic initial ensemble, a rigid rotor, and a decay rate that is the same for all excited rotational levels. Both identify the recoil direction with the bond direction at dissociation. At intermediate lifetimes, which the quantum derivation treats only for the parallel transition, both take a pulse short compared with the rotation and broad enough in frequency to excite all branches equally.

The classical derivation adds a sharp $\omega$ and a bond perpendicular to $\mathbf J$. It therefore misses the low-$J$ corrections. In return it treats any $\chi$ at once and shows where $1/4$ comes from. Its uniform dipole azimuth corresponds to the quantum sum over branches. For a pure diatomic transition $\chi$ is $0^\circ$ or $90^\circ$; intermediate values describe an incoherent mixture. A polyatomic can have a fixed intermediate $\chi$, and the prompt formula still applies, but its bond need not turn in a plane perpendicular to $\mathbf J$, so the factor four does not carry over in general.

The quantum derivation needs no large $J$ and identifies the separate lines. For the $\Pi$ state it neglects $\Lambda$-doubling, the small energy splitting between the two parity combinations of $\Omega=\pm1$, and assumes that the signs of $\Omega$ are not distinguished in detection.

The classical picture also shows what happens when axial recoil fails in a simple way. Suppose that the tangential motion of the fragments deflects them by a fixed angle $\alpha$ in the rotation plane, in the sense of rotation. Then $\omega t$ becomes $\omega t+\alpha$, and

$$\beta(\tau)=2P_2(\cos\chi)\left[\frac14+\frac34\,\frac{\cos2\alpha-2x\sin2\alpha}{1+4x^2}\right].$$

At $x=0$ the prompt value is multiplied by $P_2(\cos\alpha)$. For $x\to\infty$ the bracket still tends to $1/4$. In this model the prompt value is sensitive to the deflection, while the long-lifetime value is not, because the fragments still leave in the plane of rotation.

## Calculated quantities

```
MODEL DIATOMIC, PARALLEL TRANSITION
reduced mass = 15000 electron masses
bond length = 3.0 bohr
initial J = 20
rotational constant B = 3.7037e-06 hartree
angular speed w = 1.5185e-04 a.u.
rotation period = 41377 a.u. = 1.001 ps
beta at chosen delays (fraction of period: wavepacket value)
  0.00: 2.0000
  0.13: 0.4068
  0.25: -0.9982
  0.50: 2.0000
  0.77: -0.9511
lifetime (a.u.), w tau, beta wavepacket, beta classical
  1000  0.1519  1.8734  1.8733
  3000  0.4556  1.3200  1.3196
  10000  1.5185  0.6475  0.6467
  30000  4.5556  0.5187  0.5179
  100000  15.1852  0.5025  0.5016
long-lifetime beta, quantum, J = 20: 0.50089
long-lifetime beta, quantum, J = 0: 2.00000
long-lifetime beta, quantum, J = 1: 0.66667
classical beta = 1 at w tau = 0.7071
  that lifetime = 4657 a.u. = 0.1126 ps
chi (degrees), prompt beta, long-lifetime classical beta
  0.00  2.0000  0.5000
  30.00  1.2500  0.3125
  54.74  0.0000  0.0000
  70.00  -0.6491  -0.1623
  90.00  -1.0000  -0.2500
RESOLVED LINES FROM J = 20: branch, strength, beta
  parallel P: 0.4878  0.4634
  parallel R: 0.5122  0.5366
  parallel sum over branches: beta = 0.5009
  perpendicular P: 0.2317  0.4598
  perpendicular Q: 0.5000  -0.9929
  perpendicular R: 0.2683  0.5331
  perpendicular sum over branches: beta = -0.2469
```
